# Where diffusion exceeds drift in a saturated long-channel transistor

## Problem

An n-channel MOS transistor has channel length $L$ and width $W$. The coordinate $x$ runs from source ($x=0$) to drain ($x=L$). The mobile electron charge per area has magnitude $|Q|(x)$, the surface potential is $\psi(x)$, and $U_T=kT/e$ is the thermal voltage. The inversion coefficient is

$$
\mathrm{IC}=\frac{I}{I_\text{spec}},\qquad I_\text{spec}=2n\mu C_\text{ox}U_T^2\frac{W}{L},
$$

where $I$ is the drain current, $\mu$ the mobility, $C_\text{ox}$ the oxide capacitance per area and $n$ the slope factor, defined in the solution.

The transistor is ideal in the following sense. The field along the channel varies slowly enough for the gate to fix the local charge (gradual channel). The mobile electrons form a thin sheet. The mobility is constant and obeys the Einstein relation $D=\mu U_T$, and $n$ is constant. Saturation means that the mobile charge vanishes at the drain end of the channel.

1. Show that at $\mathrm{IC}=100$ the diffusion current exceeds the drift current only within the last 0.75 percent of the channel beside the drain.
2. Find the diffusion share of the current averaged over the channel length, and reconcile it with part 1.
3. Find the length of this stretch, the potential rise across it and the field in it for a silicon device with $L=50$ μm at 300 K. Decide how well the result survives in a real device.

## Hints

**Hint 1.** Write the current as drift plus diffusion. Both carry electrons from source to drain, so with consistent signs both terms are positive.

**Hint 2.** The gate ties $d|Q|$ to $d\psi$. Use this to write both terms with the same derivative; their ratio then depends on the local charge alone.

**Hint 3.** The total current is the same at every $x$. Integrate it from the point of equal currents to the drain, and keep the diffusion term in that integral.

**Hint 4.** For part 2, the diffusion current is a total derivative.

**Hint 5.** For part 3, ask where the gradual channel ends. It need not end at the drain junction.

## Solution

### The two currents

Electrons drift towards higher potential with velocity $\mu\,d\psi/dx$ and diffuse towards lower density. Counting the drain current as positive when electrons move from source to drain,

$$
I=\mu W\left(|Q|\frac{d\psi}{dx}-U_T\frac{d|Q|}{dx}\right).
$$

The first term is drift. The second is diffusion, and it is positive because $|Q|$ falls towards the drain.

The gate charge balances the mobile charge and the depletion charge. With $V_{FB}$ the flat-band voltage and $\gamma C_\text{ox}\sqrt\psi$ the depletion charge of a uniformly doped substrate,

$$
\frac{|Q|}{C_\text{ox}}=V_G-V_{FB}-\psi-\gamma\sqrt{\psi}.
$$

Differentiating at fixed gate voltage gives

$$
d|Q|=-nC_\text{ox}\,d\psi,\qquad n=1+\frac{\gamma}{2\sqrt\psi}.
$$

The ideal model freezes $n$ at its value at pinch-off, where the mobile charge vanishes.

Now define the dimensionless charge and position

$$
q=\frac{|Q|}{2nC_\text{ox}U_T},\qquad \xi=\frac{x}{L}.
$$

Then $d|Q|=2nC_\text{ox}U_T\,dq$, and so $d\psi=-2U_T\,dq$. The drift term becomes

$$
\mu W\,(2nC_\text{ox}U_Tq)\left(-\frac{2U_T}{L}\frac{dq}{d\xi}\right)=-I_\text{spec}\,2q\,\frac{dq}{d\xi},
$$

and the diffusion term becomes

$$
-\mu WU_T\,\frac{2nC_\text{ox}U_T}{L}\frac{dq}{d\xi}=-I_\text{spec}\frac{dq}{d\xi}.
$$

Adding them and dividing by $I_\text{spec}$,

$$
\mathrm{IC}=-(2q+1)\frac{dq}{d\xi}.
$$

The $2q$ belongs to drift and the $1$ to diffusion. The diffusion share of the current is therefore

$$
s=\frac{1}{2q+1},
$$

which exceeds one half if and only if $q<\tfrac12$.

### Where the crossing lies

Since $\mathrm{IC}>0$, the current equation gives $dq/d\xi<0$ everywhere: the charge falls steadily from source to drain. It can pass $q=\tfrac12$ at most once, and the points with $q<\tfrac12$ are those on the drain side of that passage. This justifies the word "only" in part 1.

To locate the passage, integrate the current equation from a point $\xi$, where the charge is $q$, to the drain, where it is zero:

$$
\mathrm{IC}\,(1-\xi)=\int_0^{q}(2q'+1)\,dq'=q^2+q.
$$

At $q=\tfrac12$ the right side is $\tfrac14+\tfrac12=\tfrac34$, so the diffusion-led fraction of the channel is

$$
\delta=1-\xi=\frac{3}{4\,\mathrm{IC}}.
$$

For $\mathrm{IC}=100$ this is $0.0075$, or 0.75 percent, which proves part 1.

Of the $\tfrac34$, the part $\tfrac14$ comes from drift and $\tfrac12$ from diffusion. If diffusion were dropped from the charge profile, leaving $\mathrm{IC}(1-\xi)=q^2$, the crossing would appear at 0.25 percent, too small by a factor of three. Diffusion must be kept there because it carries at least half the current throughout this stretch.

The number also depends on the convention for $I_\text{spec}$. If the factor 2 were left out of its definition, the same current would have twice the inversion coefficient, and a coefficient of 100 would then give 1.5 percent.

### The limit of small current

Setting $\xi=0$ gives the source charge:

$$
q_s^2+q_s=\mathrm{IC},\qquad q_s=\frac{\sqrt{1+4\,\mathrm{IC}}-1}{2}.
$$

A crossing inside the channel requires $q_s>\tfrac12$, hence $\mathrm{IC}>\tfrac34$. At $\mathrm{IC}=\tfrac34$ the crossing reaches the source. Below that value diffusion leads along the whole channel, and $3/(4\,\mathrm{IC})$, now greater than one, is no longer a fraction of the length.

### The average share

The diffusion share at a given position is $s=-(dq/d\xi)/\mathrm{IC}$. Its average over the channel is

$$
\bar s=\int_0^1 s\,d\xi=-\frac{1}{\mathrm{IC}}\int_{q_s}^{0}dq=\frac{q_s}{\mathrm{IC}}.
$$

At $\mathrm{IC}=100$ the source charge is $q_s=(\sqrt{401}-1)/2=9.512$, so $\bar s=9.5$ percent, far more than 0.75 percent. The two numbers answer different questions: one measures how much diffusion there is, the other where it is the majority.

The stretch with $q<\tfrac12$ contributes only $0.5/100=0.5$ percentage points to the average. The other 9.0 points come from the rest of the channel, where diffusion is a minority current but present everywhere. Even at the source its share is $1/(2\times9.512+1)$, about 5 percent.

### Voltage and saturation

The drain voltage enters through the channel voltage $V$, the quasi-Fermi potential of the electrons measured from the source. By definition it drives the whole current, $I=\mu W|Q|\,dV/dx$. Equating this to drift plus diffusion gives

$$
dV=d\psi-U_T\frac{d|Q|}{|Q|}=-U_T\left(2+\frac1q\right)dq.
$$

Integration yields

$$
2q+\ln q=\frac{V_P-V}{U_T},
$$

where the integration constant defines the pinch-off voltage $V_P$. At the source $V=0$, so with $U_T=25.85$ mV,

$$
V_P=25.85\ \text{mV}\times(19.02+2.25)\approx0.550\ \text{V}.
$$

At a drain voltage of 1 V, the charge at the drain is so small that $2q$ is negligible beside $\ln q$. Then $\ln q_d\approx(0.550-1)/0.02585\approx-17.4$, which gives $q_d\approx3\times10^{-8}$. The ideal assumption $q_d=0$ is excellent at this voltage, as far as the ideal model goes.

### A silicon example

Take $W=10$ μm, an oxide 4 nm thick with $C_\text{ox}=0.863$ μF/cm², $\mu=350$ cm²/Vs and $n=1.148$. The specific current is

$$
I_\text{spec}=2(1.148)(350)(0.863\times10^{-6})(0.02585)^2\frac{10}{50}\ \text{A}\approx93\ \text{nA},
$$

with lengths inside $\mu$ and $C_\text{ox}$ in cm. The drain current at $\mathrm{IC}=100$ is about 9.3 μA.

The diffusion-led stretch is $0.0075\times50$ μm $=375$ nm long. From $d\psi=-2U_T\,dq$, the surface potential rises across it by $2U_T\times\tfrac12=U_T$, one thermal voltage. The field along the channel is

$$
E=\frac{d\psi}{dx}=-\frac{2U_T}{L}\frac{dq}{d\xi}=\frac{2U_T\,\mathrm{IC}}{L(2q+1)}.
$$

It is 0.52 kV/cm at the crossing and doubles to 1.03 kV/cm at the channel end. Diffusion thus wins where the field is strongest. The drift current is the product of charge and field, and the charge goes to zero while the field stays finite.

The constant slope factor can be tested by keeping the square-root depletion charge. The surface potentials at source and drain then follow from the implicit charge-sheet equation

$$
V_G-V_{FB}=\psi+\gamma\sqrt{\psi+U_Te^{(\psi-2\phi_F-V)/U_T}},
$$

in which $\phi_F=U_T\ln(N_A/n_i)$. The inputs are $\gamma=0.366$ V$^{1/2}$, acceptor density $N_A=3\times10^{17}$ cm$^{-3}$ and intrinsic density $n_i=10^{10}$ cm$^{-3}$. The gate voltage that gives $\mathrm{IC}=100$ is 1.969 V above flat band. The diffusion-led fraction comes out as 0.751 percent and the potential rise as 25.87 mV, so freezing $n$ changes both by about 0.1 percent or less. This comparison keeps the sheet form of the two currents. If the total current is instead taken as $\mu W|Q|\,dV/dx$ with the same $\psi(V)$, the same gate voltage gives $\mathrm{IC}=101.6$, a fraction of 0.77 percent and a rise of 26.5 mV, so the thin-sheet assumption itself is good only to a few percent here.

### The real device

The parameters are rough values in the regime of 0.18 μm CMOS technology, except for the length: 50 μm is far above the minimum for such a process and was chosen to favour the gradual channel. The assumption that fails most clearly is that this channel reaches the drain junction.

Beyond pinch-off the drain field enters from the side. Let $u$ be the rise of the potential above its pinch-off value, and $s$ the distance from the pinch-off point. Consider a layer as deep as the junction, $x_j=100$ nm. If mobile charge and changes in depletion charge are neglected, the gain in lateral flux balances the change in gate flux:

$$
\varepsilon_\text{Si}x_j\frac{d^2u}{ds^2}=\frac{\varepsilon_\text{ox}}{t_\text{ox}}u,
\qquad \ell=\sqrt{\frac{\varepsilon_\text{Si}}{\varepsilon_\text{ox}}t_\text{ox}x_j}=34.6\ \text{nm}.
$$

With $u(0)=0$ and initial slope $E_\text{end}=1.03$ kV/cm, the solution is $u=\ell E_\text{end}\sinh(s/\ell)$. This region must take up roughly $V_{DS}-V_P=0.45$ V, so its length is

$$
\Delta L=\ell\,\operatorname{arsinh}\frac{0.45\ \text{V}}{\ell E_\text{end}}\approx190\ \text{nm}.
$$

This is a rough estimate, but it is half the length of the diffusion-led stretch. If the ideal stretch is simply placed before the pinch-off point, it lies between about 190 and 570 nm from the junction, not against it. Both limits are rough and lie somewhat too far from the junction. The charge does not quite vanish at the pinch-off point, so the crossing at $q\approx\tfrac12$ sits closer to that point than in the ideal model. Past the pinch-off point diffusion goes on leading for a short distance, until the field has grown enough for drift to take over. The size of these shifts follows if the mobile charge is kept in the flux balance, $\varepsilon_\text{Si}x_j\,d^2u/ds^2=nC_\text{ox}u+|Q|$, and this is solved together with the current equation. The point $u=0$ then lies about 145 nm from the junction, with $q\approx0.1$ and a field of about 2.1 kV/cm, twice $E_\text{end}$. The diffusion-led stretch runs from about 120 to 480 nm (about 130 to 460 nm with the velocity limit of the second variation), and the diffusion share peaks near 0.7. Nearer the junction, where the electrons approach their saturated velocity, constant current requires a nearly constant $|Q|$, so little gradient is left to drive diffusion. In a real device "beside the drain" should therefore be read as "beside the pinch-off point".

Some other neglected effects, each taken alone, are as follows.

- **Degeneracy.** For one parabolic subband holding $N$ electrons per area, with $N_2$ its density of states times $kT$, the ratio $D/(\mu U_T)$ is $f=y/(1-e^{-y})$, where $y=N/N_2$. For the lowest subband at a (100) silicon surface, with two valleys and an isotropic in-plane mass of 0.19 electron masses, $f=1.42$ at the source but only 1.02 at the crossing, where the charge is small. The condition $2q=f$ moves the crossing to $q=0.51$, and the fraction becomes 0.78 percent. These values overstate the effect: at 300 K a triangular-well estimate puts only about 70 to 75 percent of the electrons in the lowest subband, and with the fourfold valleys and higher subbands included $f$ is about 1.2 at the source and 1.01 at the crossing.
- **Gate field.** If the mobility falls as $\mu/(1+\theta|Q|/C_\text{ox})$ with $\theta=0.3$ V$^{-1}$, the fraction becomes 0.746 percent, with $I_\text{spec}$ still defined by the low-charge mobility. The effect is small because there is little charge near the drain.
- **Temperature.** Take $\mu\propto T^{-1.5}$ and hold $n$ and the current fixed. Then $I_\text{spec}\propto T^{1/2}$, and at 400 K the inversion coefficient drops to $100\sqrt{300/400}=86.6$. The fraction grows to 0.87 percent. At fixed $\mathrm{IC}$ it would not change.
- **Oxide.** The oxide field at the source is 2.4 MV/cm, below the rough breakdown field of 10 MV/cm. A tunnelling estimate with a 3.1 eV barrier, a mass of 0.4 electron masses and $10^{14}$ attempts per second gives a gate current of order $10^{-11}$ of the drain current. The figure is sensitive to the assumed mass, running from $4\times10^{-9}$ at 0.3 to $10^{-13}$ at 0.5, but it is negligible throughout.

Velocity saturation is treated in the second variation. The inputs and results are collected in the numerical output below.

## Variation 1: a drain that is not fully saturated

**Question.** The gate voltage stays fixed, with $q_s=9.512$, while the drain voltage is lowered. When does the diffusion-led stretch disappear?

**Solution.** The charge at the drain is now $q_d>0$, and both integrals stop there. From the crossing to the drain,

$$
\mathrm{IC}\,\delta=\int_{q_d}^{1/2}(2q+1)\,dq=\frac34-q_d-q_d^2,
$$

and over the whole channel $\mathrm{IC}=q_s^2+q_s-q_d^2-q_d$. Hence

$$
\delta=\frac{3/4-q_d-q_d^2}{100-q_d-q_d^2}.
$$

The stretch vanishes at $q_d=\tfrac12$. The voltage relation then gives $(V_P-V_{DS})/U_T=1-\ln2=0.307$, so $V_{DS}=0.550-0.008=0.542$ V. The current at this point is $\mathrm{IC}=99.25$, less than 1 percent below its saturated value. The current is thus nearly saturated before any diffusion-led stretch exists.

For $\delta$ to come within 1 percent of its saturated value, $q_d+q_d^2$ must fall to 0.00756, or $q_d=0.0075$. Then $2q_d+\ln q_d=-4.88$, and $V_{DS}=V_P+4.88\,U_T\approx0.68$ V. The stretch forms over a range of about five thermal voltages, which begins just below $V_P$ and lies almost wholly above it.

## Variation 2: a finite saturation velocity

**Question.** In the ideal model the mean electron velocity $I/(W|Q|)$ diverges at the drain end, where $|Q|\to0$. How does the fraction change if electrons leave the channel at $v_\text{sat}=10^7$ cm/s and the mobility falls as $\mu/(1+E\mu/v_\text{sat})$?

**Solution.** Assume that the Einstein relation holds with the reduced mobility. Drift and diffusion are then reduced by the same factor, and the crossing stays at $q=\tfrac12$. The exit condition $I=W|Q_d|v_\text{sat}$, with $|Q_d|=2nC_\text{ox}U_Tq_d$, gives

$$
q_d=\frac{\mathrm{IC}\,\mu U_T}{v_\text{sat}L}=\frac{100\times350\times0.02585}{10^7\times5\times10^{-3}}=0.0181.
$$

The current equation becomes

$$
\mathrm{IC}\left(1+\frac{\mu E}{v_\text{sat}}\right)=-(2q+1)\frac{dq}{d\xi}.
$$

Inserting $E=-(2U_T/L)\,dq/d\xi$ turns the field term on the left into $-2q_d\,dq/d\xi$. Moving it to the right,

$$
\mathrm{IC}=-(2q+1-2q_d)\frac{dq}{d\xi}.
$$

Integration from the crossing to the exit gives

$$
\mathrm{IC}\,\delta=\Big[q^2+q-2q_dq\Big]_{q_d}^{1/2}=\frac34-2q_d+q_d^2.
$$

With $q_d=0.0181$ the fraction is 0.714 percent, about 5 percent below the ideal value in relative terms. Two effects contribute almost equally to the change. Ending the channel at $q_d$ removes $q_d+q_d^2=0.0184$ from the $\tfrac34$, and the reduced mobility removes $2q_d(\tfrac12-q_d)=0.0174$. The exit velocity is an imposed condition: the field at the exit is only about 1 kV/cm and the drift velocity there is 3.5 percent of $v_\text{sat}$, so the outflow at $v_\text{sat}$ is almost wholly diffusive.

The right side vanishes at $q_d=\tfrac12$. Since $q_d\propto1/L$ at fixed $\mathrm{IC}$, this happens at $L=50\ \text{μm}\times0.0181/0.5\approx1.8$ μm. In this model, with the same mobility and temperature, a shorter channel at $\mathrm{IC}=100$ has no diffusion-led stretch at all. The 0.75 percent law therefore needs $q_d\ll\tfrac12$, that is, $L\gg2\,\mathrm{IC}\,\mu U_T/v_\text{sat}$. This condition is necessary but not sufficient. The stretch must also be long against the length $\ell$ over which the drain field enters, $0.75\,L/\mathrm{IC}\gg\ell$, and for the device above this is the stricter demand. When the lateral flux balance with $x_j=100$ nm is solved together with the current equation, the stretch shrinks to about 60 nm at $L=20$ μm, against an ideal 150 nm, and at $L=10$ μm it is absent, the diffusion share peaking near 0.4.

## Computed values

```
Inversion coefficient: 100
Diffusion-led fraction, ideal: 0.75 %
Fraction if charge profile is drift-only: 0.25 %
Source charge q_s: 9.512
Position-averaged diffusion share: 9.512 %
Temperature: 300 K
Thermal voltage: 25.85 mV
Channel length: 50 um
Channel width: 10 um
Oxide thickness: 4 nm
Mobility (rough): 350 cm2/Vs
Acceptor density (rough): 3e+17 cm^-3
Intrinsic density (rough): 1e+10 cm^-3
Oxide capacitance: 0.8633 uF/cm2
Body factor gamma: 0.3655 V^0.5
Slope factor n at pinch-off: 1.148
Gate voltage above flat band: 1.969 V
Drain-source voltage: 1 V
Pinch-off voltage, ideal: 0.5501 V
Drain charge q_d, ideal: 2.76e-08
Specific current: 92.75 nA
Drain current: 9.275 uA
Diffusion-led length, ideal: 375 nm
Fraction, charge-sheet device: 0.75093 %
Source charge q_s, charge-sheet device: 9.59
Potential rise there, charge sheet: 25.87 mV
Lateral field at crossing: 0.517 kV/cm
Lateral field at channel end: 1.034 kV/cm
Saturation velocity (rough): 1e+07 cm/s
Exit charge q_d from velocity limit: 0.0181
Fraction with velocity saturation: 0.7141 %
Gate-field mobility coefficient (rough): 0.3 1/V
Fraction with gate-field mobility loss: 0.7463 %
Einstein factor at source: 1.416
Crossing charge q with degeneracy: 0.51
Fraction with degeneracy: 0.7752 %
Hot operating temperature: 400 K
Inversion coefficient when hot, same current: 86.6
Fraction when hot, same current: 0.866 %
Oxide field at source: 2.35 MV/cm
Tunnel barrier (rough): 3.1 eV
Tunnel mass / electron mass (rough): 0.4
Tunnel attempt rate (rough): 1e+14 1/s
Gate tunnel current / drain current: 1.5e-11
Junction depth (rough): 100 nm
Two-dimensional decay length: 34.6 nm
Voltage across pinch-off region: 0.45 V
Pinch-off region length: 191 nm
Pinch-off length / channel length: 0.383 %
Pinch-off / diffusion-led length: 0.51
```
